# The Feynman propagator's spacelike tail and causality in Fermi's two-atom problem: a numerical check

```python
# Fermi two-atom problem, dipole QED, hbar=c=1, Heaviside-Lorentz, separation R=1.
# H_I = -sum_X d_X chi_X(t) m_X(t) E_X(t), m = s+ e^{iWt} + s- e^{-iWt}; A excited, B ground, vacuum.
# b = chi_B e^{iW_B t}, O = int b E_B, u(s)=<O E_A(s)>, v(s)=<E_A(s) O>, f = int b D_F, r = int b G_R.
# Result under test: the d_A^2 d_B^2 term of the inclusive excitation probability of B,
#   dP = |int chi_A e^{-iWs} r|^2 - 4 Re int_{s>s'} r(s) chi_A(s) sin W(s-s') chi_A(s') v*(s'),
# equals the sum of final-state channels |M|^2 + X + I and vanishes for spacelike windows,
# although M (an integral of the Feynman propagator D_F) does not.
import numpy as np
from math import comb
from scipy import constants as C
from scipy.special import spherical_jn as jn
from scipy.integrate import cumulative_trapezoid, trapezoid, solve_ivp
pi = np.pi
cum = lambda y, x: cumulative_trapezoid(y, x, initial=0)

def win(t, t0, T):
    return np.where((t > t0) & (t < t0 + T), np.sin(pi*(t - t0)/T)**8, 0.0)

def channels(s, chi, W, v, f):
    em = chi*np.exp(-1j*W*s); ep = np.conj(em); vc = np.conj(v)
    M = -trapezoid(em*f, s)
    X = abs(trapezoid(ep*v, s))**2
    I = -2*trapezoid(ep*(vc*cum(em*f, s) + f*cum(em*vc, s)), s).real
    return M, X, I

def heisenberg(s, chi, W, r, v):
    em = chi*np.exp(-1j*W*s); ep = np.conj(em); vc = np.conj(v)
    inner = (ep*cum(em*vc, s) - em*cum(ep*vc, s))/2j
    return abs(trapezoid(em*r, s))**2, -4*trapezoid(r*inner, s).real

# ---------- field correlator: angular average and mode integral versus closed form
ang = lambda x: jn(0, x) - jn(1, x)/x
W_closed = lambda tau: -(1 + tau**2)/(pi**2*(1 - tau**2)**3)
mu, wmu = np.polynomial.legendre.leggauss(40)
for x in (0.7, 3.0, 9.0):
    assert abs(0.5*np.sum(wmu*(1 - (1 - mu**2)/2)*np.cos(x*mu)) - ang(x)) < 1e-12
xg, wg = np.polynomial.legendre.leggauss(10)
k = (np.arange(250)[:, None]*2.0 + 1 + xg).ravel(); wk = np.tile(wg, 250)
rho = wk*k**3*ang(k)/(4*pi**2)
for tau in (0.0, 0.3, 1.0, 1.7):
    z = tau - 0.1j
    assert abs(np.sum(rho*np.exp(-1j*k*z))/W_closed(z) - 1) < 1e-8

# ---------- smeared functions
Om, T = 10.0, 0.8
cj = np.array([comb(8, j)*(-1)**j/256 for j in range(9)]); qj = (8 - 2*np.arange(9))*pi/T
def b_der(t, t0, n):
    y = sum(c*(1j*(q + Om))**n*np.exp(1j*q*(t - t0)) for c, q in zip(cj, qj))
    return np.where((t > t0) & (t < t0 + T), y*np.exp(1j*Om*t), 0)
def b_ft(kk, t0):
    p = kk + Om
    return np.exp(1j*p*t0)*sum(c*T*np.exp(0.5j*(p+q)*T)*np.sinc((p+q)*T/(2*pi)) for c, q in zip(cj, qj))
ret = lambda s, t0: -(b_der(s+1, t0, 2) - b_der(s+1, t0, 1) + b_der(s+1, t0, 0))/(4*pi)
adv = lambda s, t0: -(b_der(s-1, t0, 2) + b_der(s-1, t0, 1) + b_der(s-1, t0, 0))/(4*pi)
def uv(E, t0, weight):
    return np.conj(E @ np.conj(weight*b_ft(-k, t0))), E @ (weight*b_ft(k, t0))
scan = np.linspace(-1.5, 2.3, 381)
us, vs = uv(np.exp(-1j*np.outer(scan, k)), 0.0, rho)
comm_err = np.max(abs(1j*(us - vs) - ret(scan, 0.0) + adv(scan, 0.0)))/np.max(abs(ret(scan, 0.0)))
assert comm_err < 1e-7

# ---------- two qubits + two Fock modes: Schroedinger evolution order by order
WA, WB = 1.7, 2.3
om = np.array([1.1, 2.9]); gA = np.array([0.8, 0.5+0.4j]); gB = np.array([0.3-0.6j, 0.9])
def kron(*m):
    out = m[0]
    for x in m[1:]: out = np.kron(out, x)
    return out
I2, I4 = np.eye(2), np.eye(4); sp = np.array([[0., 0.], [1., 0.]]); an = np.diag(np.sqrt([1., 2., 3.]), 1)
spA, spB = kron(sp, I2, I4, I4), kron(I2, sp, I4, I4)
a_ops = [kron(I2, I2, an, I4), kron(I2, I2, I4, an)]
def ham(t, spX, WX, g, chi):
    E = sum(gj*np.exp(-1j*w*t)*a for gj, w, a in zip(g, om, a_ops)); m = spX*np.exp(1j*WX*t)
    return -chi*(m + m.conj().T) @ (E + E.conj().T)
def orders(t, y):   # rows: (d_A^0,1,2) d_B^0, then (d_A^0,1,2) d_B^1
    p = y.reshape(6, 64); d = np.zeros_like(p)
    HA = ham(t, spA, WA, gA, win(t, 0.0, 2.0)); HB = ham(t, spB, WB, gB, win(t, 0.5, 2.0))
    d[[1, 2, 4, 5]] = p[[0, 1, 3, 4]] @ HA.T
    d[3:] += p[:3] @ HB.T
    return (-1j*d).ravel()
t = np.linspace(0, 2.5, 10001); cA = win(t, 0.0, 2.0); bt = win(t, 0.5, 2.0)*np.exp(1j*WB*t)
vm = fm = rm = 0; OO = 0
for a_, b_, w in zip(gA, gB, om):
    e = np.exp(1j*w*t); cp, cm = cum(bt*e, t), cum(bt/e, t)
    vm = vm + a_*np.conj(b_)/e*cp[-1]
    fm = fm + b_*np.conj(a_)*e*(cm[-1] - cm) + a_*np.conj(b_)/e*cp
    rm = rm + 1j*(b_*np.conj(a_)*e*(cm[-1] - cm) - a_*np.conj(b_)/e*(cp[-1] - cp))
    OO += abs(b_*cp[-1])**2
toy = {}
for name, idx, W in (("e", 1, WA), ("g", 0, -WA)):
    y0 = np.zeros((6, 64), complex); y0[0, idx*32] = 1
    p = solve_ivp(orders, (0, 2.5), y0.ravel(), method="DOP853", rtol=1e-10, atol=1e-12,
                  max_step=0.1).y[:, -1].reshape(6, 64)
    n11 = np.vdot(p[4], p[4]).real; exact = n11 + 2*np.vdot(p[3], p[5]).real
    Mex = p[4].reshape(2, 2, 4, 4)[1 - idx, 1, 0, 0]
    AA = sum(abs(a_*trapezoid(cA*np.exp(1j*(w - W)*t), t))**2 for a_, w in zip(gA, om))
    M, X, I = channels(t, cA, W, vm, fm); h1, h2 = heisenberg(t, cA, W, rm, vm)
    tol = 2e-5*n11          # trapezoid error of the time grid
    assert abs(M - Mex) < 2e-5*np.sqrt(n11) and abs(n11 - abs(Mex)**2 - OO*AA - X) < tol
    assert abs(abs(M)**2 + X + I - exact) < tol and abs(h1 + h2 - exact) < tol
    assert abs(exact) > 100*tol
    toy[name] = (exact, h1 + h2)

# ---------- continuum example
s = np.linspace(0, T, 1601); h = s[1]; chi = win(s, 0.0, T); b0 = chi*np.exp(1j*Om*s)
E = np.exp(-1j*np.outer(s, k))
uS, vS = uv(E, 0.0, rho)
Wm = W_closed(s[None, :] - s[:, None])          # rows: time at A, columns: time at B
fS = h*(Wm @ b0)                                # D_F smeared in the time domain
assert np.max(abs(fS - (uS + vS)/2)) < 1e-6*np.max(abs(fS))
MS, XS, IS = channels(s, chi, Om, vS, fS); sumS = abs(MS)**2 + XS + IS
heisS = sum(heisenberg(s, chi, Om, 1j*(uS - vS), vS))
assert abs(MS)**2 > 1e-8 and abs(sumS) < 1e-6*abs(MS)**2 and abs(heisS) < 1e-6*abs(MS)**2
NS = -trapezoid(b0*fS, s)
later = np.triu(Wm, 1) + 0.5*np.diag(np.diag(Wm))
P_rwa = abs(h*h*(np.conj(b0) @ (later @ b0)))**2
assert P_rwa > 0.2*abs(MS)**2
P_loc = np.sum(wk*k**3/(6*pi**2)*abs(b_ft(k, 0.0))**2)
uL, vL = uv(E, 1.0, rho); rL = ret(s, 1.0)       # B later than A throughout, so f = u
ML, XL, IL = channels(s, chi, Om, vL, uL); h1, h2 = heisenberg(s, chi, Om, rL, vL)
Mg, Xg, Ig = channels(s, chi, -Om, vL, uL); g1, g2 = heisenberg(s, chi, -Om, rL, vL)
assert abs(abs(ML)**2 + XL + IL - h1 - h2) < 1e-6*h1
assert abs(abs(Mg)**2 + Xg + Ig - g1 - g2) < 1e-6*h1
had = heisenberg(s, chi, Om, rL, (uL + vL)/2)[1]
assert abs(had) > 1e-3*h1

# ---------- harmonic dipoles of compact radius, all orders, 1024 field modes
rad = 0.09
form = lambda kk: 10395*jn(5, kk*rad)/(kk*rad)**5    # transform of (1-x^2/rad^2)^4
dk = pi/4; kd = (np.arange(512) + 0.5)*dk; pre = dk*kd**3*form(kd)**2/(8*pi**2)
gp, gm = np.sqrt(pre*(2/3 + ang(kd))), np.sqrt(pre*(2/3 - ang(kd)))
GA, GB = np.concatenate([[0, 0], gp, gm]), np.concatenate([[0, 0], gp, -gm])
freq = np.concatenate([[Om, Om], kd, kd])
def evolve(dA, dB, t0, dt=1e-3):   # a_A, a_B at the end in terms of initial a (y[0]) and a^+ (y[1])
    def rhs(tt, y):
        ph = np.exp(-1j*freq*tt); z = ph*y[1] - ph.conj()*y[0]
        ca, cb = dA*win(tt, 0.0, T), dB*win(tt, t0, T)
        V = ca*z[:, :1]*GA + cb*z[:, 1:2]*GB
        V[:, 0] += ca*(z @ GA); V[:, 1] += cb*(z @ GB)
        return np.array([1j*V*ph, 1j*V*ph.conj()])
    y = np.zeros((2, 2, freq.size), complex); y[0, 0, 0] = y[0, 1, 1] = 1
    for n in range(int(round((t0 + T)/dt)), 0, -1):
        tt = n*dt
        k1 = rhs(tt, y); k2 = rhs(tt - dt/2, y - dt/2*k1)
        k3 = rhs(tt - dt/2, y - dt/2*k2); k4 = rhs(tt - dt, y - dt*k3)
        y = y - dt/6*(k1 + 2*k2 + 2*k3 + k4)
    nB = np.sum(abs(y[1, 1])**2) + abs(y[0, 1, 0])**2 + abs(y[1, 1, 0])**2   # A starts with one quantum
    return nB, np.sum(y[0, 0]*y[1, 1])                                       # <a_A a_B> from vacuum
N_osc = evolve(1e-3, 1e-3, 0.0)[1]/1e-6
N_smear = -trapezoid(b0*uv(E, 0.0, rho*form(k)**2)[1], s)
assert abs(N_osc/N_smear - 1) < 5e-3             # periodic images of the discrete k grid
ds = 0.05
nS, corr = evolve(ds, ds, 0.0); nS0 = evolve(0.0, ds, 0.0)[0]
nL, nL0 = evolve(ds, ds, 1.0)[0], evolve(0.0, ds, 1.0)[0]
assert abs(nS - nS0) < 1e-6*abs(nL - nL0) and abs(nL - nL0) > 1e-7 and abs(corr) > 1e-7

# ---------- output
R = 1e-6; a0 = C.physical_constants["Bohr radius"][0]
g = (C.e*a0)**2/(C.epsilon_0*C.hbar*C.c*R**2)
print(f"R = {R*1e6:.1f} um, R/c = {R/C.c*1e15:.4f} fs, d = e*a0 = {C.e*a0:.4e} C m")
print(f"Omega = {Om:.1f} c/R (hbar Omega = {C.hbar*Om*C.c/R/C.e:.4f} eV), T = {T:.1f} R/c")
print(f"g = d^2/(eps0 hbar c R^2) = {g:.5e}, g^2 = {g*g:.5e}")
print(f"D_F(tau=0) = {W_closed(0.0):.6f} R^-4, D_F(tau=0.5 R/c) = {W_closed(0.5):.6f} R^-4")
print(f"commutator, modes vs dipole field: max relative error = {comm_err:.1e}")
for n_ in toy: print(f"two-mode model, A in {n_}: evolution {toy[n_][0]:.6e}, formula {toy[n_][1]:.6e}")
print(f"local vacuum excitation of B = {P_loc:.5e} g = {P_loc*g:.4e}")
print("spacelike windows (delay 0):")
print(f"  M = {MS.real:.5e} + ({MS.imag:.1e}) i  g")
print(f"  |M|^2 = {abs(MS)**2:.5e} g^2 = {abs(MS)**2*g*g:.4e}")
print(f"  X = {XS:.5e} g^2, I = {IS:.5e} g^2")
print(f"  residual channel sum/|M|^2 = {sumS/abs(MS)**2:.1e}, Heisenberg/|M|^2 = {heisS/abs(MS)**2:.1e}")
print(f"  correlation |N| = {abs(NS):.5e} g = {abs(NS)*g:.4e}")
print(f"  rotating-wave P_B = {P_rwa:.5e} g^2")
print("light-connected windows (delay 1 R/c):")
print(f"  |M|^2 = {abs(ML)**2:.5f} g^2, X = {XL:.5f} g^2, I = {IL:.5f} g^2")
print(f"  G_R G_R term = {h1:.5f} g^2, G_R W term = {h2:.5f} g^2")
print(f"  G_R W term: Hadamard part = {had:.5f} g^2, commutator part = {h2-had:.5f} g^2")
print(f"  dP (A excited) = {h1+h2:.5f} g^2 = {(h1+h2)*g*g:.4e}")
print(f"  A ground: G_R G_R = {g1:.5f} g^2, G_R W = {g2:.5f} g^2, dP = {g1+g2:.5f} g^2")
print(f"  dP(e) - dP(g) = {h1+h2-g1-g2:.5f} g^2 = {(h1+h2-g1-g2)*g*g:.4e}")
print(f"harmonic dipoles: radius {rad} R, {2*kd.size} modes, sqrt(g) = {ds}")
print(f"  weak coupling |N|: evolution {abs(N_osc):.4e} g, propagator {abs(N_smear):.4e} g")
print(f"  spacelike: n_B = {nS0:.6e}, change due to A = {nS-nS0:.1e}, |<a_A a_B>| = {abs(corr):.4e}")
print(f"  light-connected: n_B = {nL0:.6e}, change due to A = {nL-nL0:.4e}")
print("done: every assertion held")
```

Printed output:

```
R = 1.0 um, R/c = 3.3356 fs, d = e*a0 = 8.4784e-30 C m
Omega = 10.0 c/R (hbar Omega = 1.9733 eV), T = 0.8 R/c
g = d^2/(eps0 hbar c R^2) = 2.56790e-10, g^2 = 6.59409e-20
D_F(tau=0) = -0.101321 R^-4, D_F(tau=0.5 R/c) = -0.300211 R^-4
commutator, modes vs dipole field: max relative error = 1.8e-11
two-mode model, A in e: evolution 2.292601e-01, formula 2.292601e-01
two-mode model, A in g: evolution 1.279007e-01, formula 1.279007e-01
local vacuum excitation of B = 4.00344e-01 g = 1.0280e-10
spacelike windows (delay 0):
  M = 2.26736e-03 + (2.2e-19) i  g
  |M|^2 = 5.14094e-06 g^2 = 3.3900e-25
  X = 6.27771e-06 g^2, I = -1.14187e-05 g^2
  residual channel sum/|M|^2 = 3.3e-16, Heisenberg/|M|^2 = -5.3e-14
  correlation |N| = 2.50554e-03 g = 6.4340e-13
  rotating-wave P_B = 3.80946e-06 g^2
light-connected windows (delay 1 R/c):
  |M|^2 = 4.12621 g^2, X = 0.02840 g^2, I = 0.07381 g^2
  G_R G_R term = 4.26044 g^2, G_R W term = -0.03202 g^2
  G_R W term: Hadamard part = 2.04201 g^2, commutator part = -2.07403 g^2
  dP (A excited) = 4.22842 g^2 = 2.7883e-19
  A ground: G_R G_R = 0.11238 g^2, G_R W = 0.03202 g^2, dP = 0.14440 g^2
  dP(e) - dP(g) = 4.08402 g^2 = 2.6930e-19
harmonic dipoles: radius 0.09 R, 1024 modes, sqrt(g) = 0.05
  weak coupling |N|: evolution 2.5220e-03 g, propagator 2.5204e-03 g
  spacelike: n_B = 4.508992e-02, change due to A = -2.1e-17, |<a_A a_B>| = 9.6542e-06
  light-connected: n_B = 4.508992e-02, change due to A = 1.8602e-05
done: every assertion held
```
